# Magnetic Dipole and Electric Quadrupole Operators from the A·p Coupling

## Definitions and conventions

An electron of charge \(-e\) (with \(e>0\)), mass \(m\) and spin \(\mathbf S=\tfrac{\hbar}{2}\boldsymbol\sigma\) moves in a potential that depends on position only:

\[
H_0=\frac{p^2}{2m}+V(\mathbf r),\qquad H_0|i\rangle=E_i|i\rangle,\qquad \omega_{fi}=\frac{E_f-E_i}{\hbar}.
\]

The orbital angular momentum is \(\mathbf L=\mathbf r\times\mathbf p\). The size of the electron spin g-factor is \(g\approx2.0023\). Repeated Cartesian indices are summed.

The light is a classical plane wave with zero scalar potential. The part of its vector potential that drives absorption is

\[
\mathbf A(\mathbf r,t)=A_0\,\boldsymbol\epsilon\,e^{i\mathbf k\cdot\mathbf r-i\omega t},\qquad \mathbf k\cdot\boldsymbol\epsilon=0,\qquad k=\omega/c .
\]

The real field also contains the complex conjugate, whose coupling is the Hermitian conjugate of the one below and drives emission. The fields are \(\mathbf E=-\partial_t\mathbf A=i\omega\mathbf A\) and \(\mathbf B=\nabla\times\mathbf A=i\mathbf k\times\mathbf A\).

The field is weak, so terms in \(A^2\) are dropped. The wavelength is long compared with the size \(a\) of the system, \(ka\ll1\), so the exponential can be expanded.

## The coupling, including spin

The spin term cannot come from expanding \(\mathbf A\cdot\mathbf p\), which contains no spin operator. It comes from the Pauli Hamiltonian, whose kinetic part is \((\boldsymbol\sigma\cdot\boldsymbol\pi)^2/2m\) with \(\boldsymbol\pi=\mathbf p+e\mathbf A\). The product rule \(\sigma_i\sigma_j=\delta_{ij}+i\varepsilon_{ijl}\sigma_l\) gives

\[
(\boldsymbol\sigma\cdot\boldsymbol\pi)^2=\pi^2+i\boldsymbol\sigma\cdot(\boldsymbol\pi\times\boldsymbol\pi).
\]

In the cross product, \(\mathbf p\times\mathbf p\) and \(\mathbf A\times\mathbf A\) vanish because the components of each commute among themselves. The mixed terms act on a wave function as

\[
\begin{aligned}
(\boldsymbol\pi\times\boldsymbol\pi)\psi
&=e\left[\mathbf p\times(\mathbf A\psi)+\mathbf A\times\mathbf p\,\psi\right]\\
&=-i\hbar e\left[(\nabla\times\mathbf A)\psi+\nabla\psi\times\mathbf A+\mathbf A\times\nabla\psi\right]
=-i\hbar e\,\mathbf B\,\psi ,
\end{aligned}
\]

since the last two terms in the bracket cancel. Hence \(i\boldsymbol\sigma\cdot(\boldsymbol\pi\times\boldsymbol\pi)=e\hbar\,\boldsymbol\sigma\cdot\mathbf B\). Divided by \(2m\), this is \((e/m)\,\mathbf S\cdot\mathbf B\).

The other part is \(\pi^2=p^2+e(\mathbf p\cdot\mathbf A+\mathbf A\cdot\mathbf p)+e^2A^2\). Here \(\mathbf p\cdot\mathbf A=\mathbf A\cdot\mathbf p-i\hbar\nabla\cdot\mathbf A\), and \(\nabla\cdot\mathbf A=i\mathbf k\cdot\mathbf A=0\) for a transverse wave. The part of the Hamiltonian linear in the field is therefore

\[
H_1=\frac em\left(\mathbf A\cdot\mathbf p+\frac g2\,\mathbf S\cdot\mathbf B\right).
\]

The Pauli Hamiltonian gives \(g=2\). The factor \(g/2\) is inserted to allow for the actual g-factor.

Put the plane wave in and separate the common factor by writing \(\langle f|H_1|i\rangle=(eA_0/m)\,W\,e^{-i\omega t}\). Then

\[
W=\langle f|\,e^{i\mathbf k\cdot\mathbf r}\left[\boldsymbol\epsilon\cdot\mathbf p+\frac g2\,i(\mathbf k\times\boldsymbol\epsilon)\cdot\mathbf S\right]|i\rangle .
\]

\(W\) has the dimension of momentum. All amplitudes below are contributions to \(W\).

## Expansion to first order in k

With \(e^{i\mathbf k\cdot\mathbf r}=1+i\mathbf k\cdot\mathbf r+\dots\), the orbital term gives \(\boldsymbol\epsilon\cdot\mathbf p+i(\mathbf k\cdot\mathbf r)(\boldsymbol\epsilon\cdot\mathbf p)\). The spin term already carries one factor \(k\), so its exponential is replaced by 1. Thus

\[
W=\underbrace{\langle\boldsymbol\epsilon\cdot\mathbf p\rangle}_{W_{E1}}
+i\langle(\mathbf k\cdot\mathbf r)(\boldsymbol\epsilon\cdot\mathbf p)\rangle
+\frac{ig}{2}(\mathbf k\times\boldsymbol\epsilon)\cdot\langle\mathbf S\rangle+O(k^2),
\]

where \(\langle O\rangle\) means \(\langle f|O|i\rangle\). The first term is the electric dipole amplitude. The other two are of similar order: \(p\sim\hbar/a\) makes the orbital one about \(ka\,p\sim\hbar k\), and the spin one is also about \(\hbar k\). Keeping one and dropping the other would be inconsistent.

Now write the orbital product as half a difference plus half a sum, using its partner with \(\mathbf k\) and \(\boldsymbol\epsilon\) exchanged:

\[
\begin{aligned}
(\mathbf k\cdot\mathbf r)(\boldsymbol\epsilon\cdot\mathbf p)
={}&\tfrac12\left[(\mathbf k\cdot\mathbf r)(\boldsymbol\epsilon\cdot\mathbf p)-(\boldsymbol\epsilon\cdot\mathbf r)(\mathbf k\cdot\mathbf p)\right]\\
&+\tfrac12\left[(\mathbf k\cdot\mathbf r)(\boldsymbol\epsilon\cdot\mathbf p)+(\boldsymbol\epsilon\cdot\mathbf r)(\mathbf k\cdot\mathbf p)\right].
\end{aligned}
\]

This is an identity for any \(\mathbf k\) and \(\boldsymbol\epsilon\). In components, it splits the tensor \(r_ip_j\), contracted with \(k_i\epsilon_j\), into its antisymmetric and symmetric parts.

## Antisymmetric part: magnetic dipole

Use \(\varepsilon_{nab}\varepsilon_{ncd}=\delta_{ac}\delta_{bd}-\delta_{ad}\delta_{bc}\), keeping every \(r\) to the left of every \(p\):

\[
(\mathbf k\times\boldsymbol\epsilon)\cdot(\mathbf r\times\mathbf p)
=k_a\epsilon_b\,(r_ap_b-r_bp_a)
=(\mathbf k\cdot\mathbf r)(\boldsymbol\epsilon\cdot\mathbf p)-(\boldsymbol\epsilon\cdot\mathbf r)(\mathbf k\cdot\mathbf p).
\]

No operators were reordered, so no commutator appears. The antisymmetric half contributes \(\tfrac i2(\mathbf k\times\boldsymbol\epsilon)\cdot\langle\mathbf L\rangle\). Adding the spin term gives

\[
\boxed{\,W_{M1}=\frac i2(\mathbf k\times\boldsymbol\epsilon)\cdot\langle f|\mathbf L+g\mathbf S|i\rangle\,}
\]

Multiply by \((eA_0/m)e^{-i\omega t}\) and recognize \(\mathbf B(0,t)=iA_0\,\mathbf k\times\boldsymbol\epsilon\,e^{-i\omega t}\). The corresponding operator is

\[
H_{M1}=\frac{e}{2m}(\mathbf L+g\mathbf S)\cdot\mathbf B(0,t)=-\boldsymbol\mu\cdot\mathbf B(0,t),\qquad
\boldsymbol\mu=-\frac{e}{2m}(\mathbf L+g\mathbf S).
\]

This is the energy of a magnetic moment in the magnetic field at the origin. The moment is opposite to the angular momentum because the charge is negative.

## Symmetric part: electric quadrupole

The symmetric half can be turned into a matrix element of position alone. From \([r_j,p^2]=2i\hbar p_j\) and the product rule for commutators,

\[
\left[r_ir_j,\frac{p^2}{2m}\right]=\frac{i\hbar}{m}\,(r_ip_j+p_ir_j).
\]

\(V(\mathbf r)\) commutes with \(r_ir_j\), so the same result holds with \(H_0\) in place of \(p^2/2m\). Contract with \(k_i\epsilon_j\) and move the momentum to the right, using \((\mathbf k\cdot\mathbf p)(\boldsymbol\epsilon\cdot\mathbf r)=(\boldsymbol\epsilon\cdot\mathbf r)(\mathbf k\cdot\mathbf p)-i\hbar\,\mathbf k\cdot\boldsymbol\epsilon\):

\[
\frac{m}{i\hbar}\left[(\mathbf k\cdot\mathbf r)(\boldsymbol\epsilon\cdot\mathbf r),H_0\right]
=(\mathbf k\cdot\mathbf r)(\boldsymbol\epsilon\cdot\mathbf p)+(\boldsymbol\epsilon\cdot\mathbf r)(\mathbf k\cdot\mathbf p)-i\hbar\,\mathbf k\cdot\boldsymbol\epsilon .
\]

The last term vanishes by transversality. Between eigenstates, \(\langle f|[O,H_0]|i\rangle=(E_i-E_f)\langle O\rangle=-\hbar\omega_{fi}\langle O\rangle\), so

\[
\langle(\mathbf k\cdot\mathbf r)(\boldsymbol\epsilon\cdot\mathbf p)+(\boldsymbol\epsilon\cdot\mathbf r)(\mathbf k\cdot\mathbf p)\rangle
=\frac{m}{i\hbar}(-\hbar\omega_{fi})\langle(\mathbf k\cdot\mathbf r)(\boldsymbol\epsilon\cdot\mathbf r)\rangle
=im\omega_{fi}\langle(\mathbf k\cdot\mathbf r)(\boldsymbol\epsilon\cdot\mathbf r)\rangle .
\]

The prefactor \(i/2\) from the expansion turns \(i\) into \(-1\):

\[
\boxed{\,W_{E2}=\frac i2\langle(\mathbf k\cdot\mathbf r)(\boldsymbol\epsilon\cdot\mathbf p)+(\boldsymbol\epsilon\cdot\mathbf r)(\mathbf k\cdot\mathbf p)\rangle
=-\frac{m\omega_{fi}}{2}\langle(\mathbf k\cdot\mathbf r)(\boldsymbol\epsilon\cdot\mathbf r)\rangle\,}
\]

To see the quadrupole moment, define the traceless tensor \(Q_{ij}=-e(3r_ir_j-r^2\delta_{ij})\). Its trace term drops out of the contraction because \(k_i\epsilon_j\delta_{ij}=0\), leaving \(k_i\epsilon_jQ_{ij}=-3e(\mathbf k\cdot\mathbf r)(\boldsymbol\epsilon\cdot\mathbf r)\). The field gradient at the origin is

\[
\partial_iE_j=(ik_i)(i\omega)A_0\epsilon_je^{-i\omega t}=-\omega A_0k_i\epsilon_je^{-i\omega t}.
\]

Therefore

\[
-\frac16Q_{ij}\,\partial_iE_j=\frac{\omega A_0}{6}k_i\epsilon_jQ_{ij}e^{-i\omega t}
=-\frac{e\omega A_0}{2}(\mathbf k\cdot\mathbf r)(\boldsymbol\epsilon\cdot\mathbf r)e^{-i\omega t}.
\]

On resonance, \(\omega=\omega_{fi}\), its matrix element equals \((eA_0/m)W_{E2}e^{-i\omega t}\). Off resonance the two differ by the factor \(\omega_{fi}/\omega\), so the field form must not be substituted there without further work.

## Which transitions each term can drive

Under inversion \(\mathbf r\) and \(\mathbf p\) change sign, while \(\mathbf L\), \(\mathbf S\) and \(r_ir_j\) do not. If \(V\) is inversion symmetric and the states have definite parity, E1 joins states of opposite parity, and M1 and E2 join states of equal parity. For equal parity the terms of order \(k^2\) in \(W\), which contain \(r_ir_jp_l\) or \(r_iS_j\), are odd and vanish. The first correction to M1 + E2 is then smaller by a factor of order \((ka)^2\).

Orbital M1 obeys a further rule. Since \(\mathbf L\) commutes with \(p^2\),

\[
[\mathbf L,H_0]=[\mathbf L,V]=-i\hbar\,\mathbf r\times\nabla V
\quad\Rightarrow\quad
\omega_{fi}\langle\mathbf L\rangle=i\langle\mathbf r\times\nabla V\rangle .
\]

For a central potential \(\nabla V\) is parallel to \(\mathbf r\), the right side is zero, and \(\mathbf L\) cannot join states of different energy. A non-central potential exerts a torque, which lifts this ban for those components of \(\mathbf L\) along which the torque does not vanish. The spin operator leaves the spatial wave function unchanged. With the spin-independent \(H_0\) used here, it therefore has no matrix element between orthogonal spatial states.

## Example 1: both terms in one transition

Atomic units are used from here on (\(\hbar=m=e=1\)). An electron in the potential of an anisotropic oscillator has \(\omega_x=0.30\) and \(\omega_z=0.50\). A wave with \(\mathbf k\parallel z\) and \(\boldsymbol\epsilon\parallel x\) turns one quantum along \(x\) into one quantum along \(z\). The y motion and the spin do not change. The transition frequency is \(\omega_{fi}=\omega_z-\omega_x=0.20\), and \(k=\alpha\omega_{fi}=1.4595\times10^{-3}\), where \(\alpha\) is the fine-structure constant. The wavelength is 227.82 nm.

The E1 amplitude is \(\langle0|p_x|1\rangle\langle1|0\rangle_z=0\), because the two z states are orthogonal.

For the first-order terms, let \(x_0^2=1/(2\omega_x)\) be the variance of \(x\) in the ground state. The first excited state is \(\psi_1=(x/x_0)\psi_0\), so \(\langle0|x|1\rangle=\langle x^2\rangle_0/x_0=x_0\). Likewise \(\langle1|z|0\rangle=z_0\) with \(z_0^2=1/(2\omega_z)\). The momentum elements follow from \([x,H_0]=ip_x\), which gives \(\langle f|p_x|i\rangle=i\omega_{fi}\langle f|x|i\rangle\), where \(\omega_{fi}\) now refers to the motion along that one axis. It equals \(-\omega_x\) for the loss of an x quantum and \(+\omega_z\) for the gain of a z quantum:

\[
\langle zp_x\rangle=z_0(-i\omega_xx_0)=-\frac i2\sqrt{\frac{\omega_x}{\omega_z}}=-0.3873\,i,
\]
\[
\langle xp_z\rangle=x_0(i\omega_zz_0)=\frac i2\sqrt{\frac{\omega_z}{\omega_x}}=0.6455\,i .
\]

Here \(\mathbf k\times\boldsymbol\epsilon=k\,\hat{\mathbf y}\) and \(L_y=zp_x-xp_z\), so \(\langle L_y\rangle=-1.0328\,i\). The two amplitudes are

\[
W_{M1}=\frac{ik}{2}\langle L_y\rangle=\frac k4\,\frac{\omega_x+\omega_z}{\sqrt{\omega_x\omega_z}}=7.537\times10^{-4},
\]
\[
W_{E2}=\frac{ik}{2}\langle zp_x+xp_z\rangle=-\frac k4\,\frac{\omega_z-\omega_x}{\sqrt{\omega_x\omega_z}}=-1.884\times10^{-4}.
\]

The position form gives the same E2 value: with \(\langle xz\rangle=x_0z_0=1.2910\), \(-\tfrac12(0.20)(1.4595\times10^{-3})(1.2910)=-1.884\times10^{-4}\).

The ratio is

\[
\frac{W_{E2}}{W_{M1}}=-\frac{\omega_z-\omega_x}{\omega_z+\omega_x}=-0.25 .
\]

At fixed \(k\), E2 vanishes as the oscillator becomes isotropic in the xz plane, while M1 stays finite and joins degenerate states. This agrees with the torque relation above: the y component of \(\mathbf r\times\nabla V\) is \((\omega_x^2-\omega_z^2)xz\), which vanishes for \(\omega_x=\omega_z\), so \(L_y\) then joins only states of equal energy. For \(\omega_z\gg\omega_x\) the two amplitudes nearly cancel. They must be added with their signs before squaring, since both belong to the same initial and final state and the same wave.

The sum is \(5.6525\times10^{-4}\). The amplitude with the full exponential can be found in closed form. The ground-state density along \(z\) is a Gaussian of variance \(z_0^2\), so \(\langle e^{ikz}\rangle_0=e^{-k^2z_0^2/2}\). Differentiating with respect to \(k\) gives \(\langle ze^{ikz}\rangle_0=ikz_0^2e^{-k^2z_0^2/2}\), and hence \(\langle1|e^{ikz}|0\rangle=ikz_0\,e^{-k^2z_0^2/2}\). The first-order result lacks only the last factor. With \(z_0^2=1\), the full amplitude is smaller by the fraction \(k^2/2=1.07\times10^{-6}\), which is the remainder found numerically.

For the size of the spin term, take a flip from down to up in the oscillator ground state, with the same \(k\). Since \(\langle\uparrow|S_y|\downarrow\rangle=-i/2\),

\[
W_{\text{spin}}=\frac{ik}{2}\,g\left(-\frac i2\right)=\frac{gk}{4}=7.306\times10^{-4}.
\]

This is close to the orbital \(W_{M1}\) because \(g=2.002\) happens to lie near \((\omega_x+\omega_z)/\sqrt{\omega_x\omega_z}=2.066\). It is a comparison of matrix elements, not a resonant transition: the two spin states are degenerate under \(H_0\).

## Example 2: hydrogen, 1s to 3d

For nonrelativistic hydrogen with a fixed nucleus, the energies are \(-0.5\) for 1s and \(-0.055556\) for \(n=3\). This gives \(\omega_{fi}=0.44444\), \(k=3.2433\times10^{-3}\) and a wavelength of 102.52 nm. The wave again has \(\mathbf k\parallel z\) and \(\boldsymbol\epsilon\parallel x\).

For the final state \(3d_{xz}\), M1 vanishes: \(\mathbf L\) gives zero on the spherical 1s state, and the spatial states are orthogonal. Consequently \(\langle zp_x\rangle=\langle xp_z\rangle\), and both are \(0.09944\,i\). With \(\langle xz\rangle=0.44747\),

\[
W_{E2}=-\tfrac12(0.44444)(3.2433\times10^{-3})(0.44747)=-3.225\times10^{-4}.
\]

The full exponential changes this by a relative \(1.8\times10^{-5}\).

The E1 transition to \(3p_x\) has the same frequency in this model and the amplitude \(0.13258\,i\). The ratio of magnitudes is \(2.43\times10^{-3}\), and its square is \(5.9\times10^{-6}\). For this wave and these two final states, the quadrupole transition probability is therefore about six millionths of the dipole one, in first-order perturbation theory with equal line shapes.

## Points for implementation

**Avoid double counting.** The operator \(i(\mathbf k\cdot\mathbf r)(\boldsymbol\epsilon\cdot\mathbf p)\) already contains orbital M1 and E2. If it is coded directly, only the spin term remains to be added.

**Momentum and position forms.** The two forms of \(W_{E2}\) are equal for eigenstates of an \(H_0\) with a local potential. Approximate states, such as those from a finite basis, need not satisfy the commutator relation, so a difference between the forms signals an error in the states. If \(V\) does not commute with position, the commutator acquires the extra term \((m/i\hbar)[(\mathbf k\cdot\mathbf r)(\boldsymbol\epsilon\cdot\mathbf r),V]\). If \(V\) depends on \(\mathbf p\), as spin–orbit coupling does, replacing \(\mathbf p\) by \(\mathbf p+e\mathbf A\) inside it also changes \(H_1\). The formulas above are then incomplete.

**Choice of origin.** Replacing \(\mathbf r\) by \(\mathbf r+\mathbf d\), with \(\mathbf d\) constant, changes the two orbital parts by

\[
\delta W_{M1,E2}=\frac i2\left[(\mathbf k\cdot\mathbf d)\langle\boldsymbol\epsilon\cdot\mathbf p\rangle\mp(\boldsymbol\epsilon\cdot\mathbf d)\langle\mathbf k\cdot\mathbf p\rangle\right],
\]

with the upper sign for M1. Their sum changes by \(i(\mathbf k\cdot\mathbf d)W_{E1}\), the first-order part of a phase factor on the whole amplitude. If \(\langle\mathbf p\rangle=0\), as in the oscillator transition and in 1s → 3d, M1 and E2 are separately independent of the origin. If only \(\langle\boldsymbol\epsilon\cdot\mathbf p\rangle\) vanishes, their sum is independent of it but the split need not be.

The numerical check checks the operator identities and the spin term symbolically, and both examples numerically.

## Computed results

```
Atomic units (a.u.) unless another unit is named
fine-structure constant: 0.00729735 (no unit)
electron g-factor, size: 2.002319 (no unit)
Oscillator, one x quantum -> one z quantum
omega_x: 0.30 a.u.
omega_z: 0.50 a.u.
transition frequency: 0.20 a.u.
wave number k: 1.459471e-03 a.u.
wavelength: 227.82 nm
|E1 amplitude| below 1e-12: 1 (1 = true)
Im <z p_x>: -0.387298 a.u.
Im <x p_z>: 0.645497 a.u.
Im <L_y>: -1.032796 a.u.
<x z>: 1.290994 a.u.
M1 amplitude: 7.536673e-04 a.u.
E2 amplitude: -1.884168e-04 a.u.
M1 + E2: 5.652505e-04 a.u.
full exponential: 5.652499e-04 a.u.
E2/M1: -0.250000 (no unit)
relative remainder: 1.065e-06 (no unit)
remainder growth when k doubles: 3.9997 (no unit)
spin-flip M1 amplitude: 7.305815e-04 a.u.
Hydrogen, 1s -> 3d_xz (E2) and 1s -> 3p_x (E1)
energy 1s: -0.500000 a.u.
energy n=3: -0.055556 a.u.
transition frequency: 0.444444 a.u.
wave number k: 3.243268e-03 a.u.
wavelength: 102.52 nm
<3d_xz|x z|1s>: 0.447466 a.u.
Im <3d_xz|z p_x|1s>: 0.099437 a.u.
Im <3d_xz|x p_z|1s>: 0.099437 a.u.
E2 amplitude: -3.225005e-04 a.u.
full exponential, real part: -3.224947e-04 a.u.
relative remainder: 1.775e-05 (no unit)
Im <3p_x|p_x|1s> (E1): 0.132583 a.u.
|E2/E1| amplitude ratio: 2.4325e-03 (no unit)
|E2/E1| squared: 5.9168e-06 (no unit)
```
